# Loop above a conducting sheet: the correction for finite thickness

## Premises

- A filamentary circular loop of radius $a$ lies in the plane $z=h>0$, centred on the $z$ axis. It carries a uniform current $Ie^{i\omega t}$.
- A laterally infinite film fills $-d<z<0$, so $h$ is the gap to its near face. The film has a uniform, local resistivity $\rho$ and the sheet resistance $R_s=\rho/d$.
- The surroundings are insulating, the permeability is $\mu_0$ everywhere, and displacement current is dropped.
- $\Delta Z$ is the impedance of the loop with the film minus that without it.

The assumption examined is **zero thickness**: the limit $d\to0$ at fixed $R_s$.

## Impedance from a reflection coefficient

By symmetry the vector potential $A(r,z)$ is azimuthal, and the current density in the film is $-i\omega A/\rho$. The loop alone produces

$$A=\frac{\mu_0Ia}{2}\int_0^\infty J_1(ka)J_1(kr)\,e^{-k|z-h|}\,dk ,$$

with $J_1$ the Bessel function of first order. With the film present, replace $e^{-k|z-h|}$ for $z<h$ by $e^{-kh}g(z)$. Ampère's law gives $g''=k^2g$ outside the film and $g''=q^2g$ inside, where

$$q^2=k^2+\frac{i\omega\mu_0}{\rho}=k^2+\frac{2\beta}{d},\qquad \beta=ik_0,\qquad k_0=\frac{\omega\mu_0}{2R_s}.$$

Between film and loop, $g=e^{kz}+\Gamma e^{-kz}$, which defines the reflection coefficient $\Gamma(k)$. Behind the film the field decays, so $g\propto e^{kz}$. Continuity of $B_z$ and $H_r$ makes $g$ and $g'$ continuous at both faces.

The reflected potential, taken at $r=a$, $z=h$ and multiplied by $2\pi a$, is the extra flux through the loop. The extra voltage is $i\omega$ times this flux. Hence

$$\Delta Z=i\omega\pi\mu_0a^2\int_0^\infty w(k)\,\Gamma(k)\,dk,\qquad w(k)=J_1(ka)^2e^{-2kh}. \tag{1}$$

Equation (1) holds for any thickness.

## Where zero thickness enters

Integrate $g''=q^2g$ across the film:

$$g'(0)-g'(-d)=\left(k^2+\frac{2\beta}{d}\right)\int_{-d}^{0}g\,dz .$$

The thin-sheet limit treats $g$ as constant across the film, equal to $1+\Gamma$, and drops the term $k^2d$. The left side becomes $k(1-\Gamma)-k(1+\Gamma)=-2k\Gamma$, and the right side becomes $2\beta(1+\Gamma)$. Therefore

$$\Gamma_0=-\frac{\beta}{k+\beta},$$

and (1) gives the thin-sheet impedance

$$\Delta Z_0=-i\omega\pi\mu_0a^2\int_0^\infty J_1(ka)^2e^{-2kh}\,\frac{i\omega\mu_0}{i\omega\mu_0+2kR_s}\,dk. \tag{2}$$

In (2), $\rho$ and $d$ occur through their ratio $R_s$ alone.

## Dropping the assumption

The solution inside the film that joins $e^{kz}$ at $z=-d$ is

$$g\propto\cosh q(z+d)+\frac kq\sinh q(z+d).$$

Its logarithmic derivative at the near face is

$$Y=\frac{g'(0)}{g(0)}=q\,\frac{k+q\tanh qd}{q+k\tanh qd}.$$

Matching to $e^{kz}+\Gamma e^{-kz}$ gives $\Gamma=(k-Y)/(k+Y)$. With $q^2-k^2=2\beta/d$ this is

$$\Gamma=-\frac{\beta}{\beta+k^2d+k\,qd\coth qd}. \tag{3}$$

Expand in $d$ at fixed $\beta$. The argument obeys

$$(qd)^2=k^2d^2+2ik_0d,\qquad k_0d=\frac{d^2}{\delta^2},\qquad \delta=\sqrt{\frac{2\rho}{\omega\mu_0}},$$

where $\delta$ is the skin depth. The factor $e^{-2kh}$ cuts off the integral at $k$ of order $1/h$. The premises of the expansion are thus $d\ll h$ and $d\ll\delta$.

From $y\coth y=1+y^2/3+O(y^4)$, the denominator of (3) is

$$k+\beta+kd\left(k+\tfrac23\beta\right)+O(d^2).$$

So $\Gamma=\Gamma_0+\Gamma_1+O(d^2)$, with

$$\Gamma_1=-kd\,\frac{k+\frac23\beta}{k+\beta}\,\Gamma_0 .$$

The **first correction** to the impedance is

$$\Delta Z_1=i\omega\pi\mu_0a^2\,d\int_0^\infty w(k)\,\frac{k\beta\left(k+\frac23\beta\right)}{(k+\beta)^2}\,dk. \tag{4}$$

## What the correction means

**Size per mode.** Since $\beta$ is imaginary,

$$\left|\frac{\Gamma_1}{\Gamma_0}\right|=kd\,\sqrt{\frac{k^2+\frac49k_0^2}{k^2+k_0^2}} .$$

This lies between $\frac23kd$ and $kd$. The relative correction is set by the ratio of the thickness to the lateral scale $1/k$ of the field, and it survives as $\delta\to\infty$.

**Effective depth.** Moving a sheet away from the loop by $z_e$ multiplies its contribution to (1) by $e^{-2kz_e}\approx1-2kz_e$. Comparison with $\Gamma_1$ gives $z_e=d/2$ for weak screening, $k_0\ll k$, and $z_e=d/3$ for strong screening, $k_0\gg k$.

**Two substitutions.** Split $\Gamma_1$ as

$$\Gamma_1=\frac d2\,\frac{2k\beta}{k+\beta}-\frac{\beta d}{3}\,\frac{k\beta}{(k+\beta)^2}.$$

Here $2k\beta/(k+\beta)=-2k\Gamma_0$ is the kernel of $Q=\partial\Delta Z_0/\partial h$. Likewise $k\beta/(k+\beta)^2=R_s\,\partial\Gamma_0/\partial R_s$ is the kernel of $P=R_s\,\partial\Delta Z_0/\partial R_s$. Therefore

$$\Delta Z_1=\frac d2\,Q-i\eta P,\qquad \eta=\frac{k_0d}{3}=\frac{d^2}{3\delta^2}. \tag{5}$$

To first order in $d$, the film is described by (2) with

$$h\to h+\frac d2,\qquad R_s\to R_s-\frac{i\omega\mu_0d}{6}.$$

The sheet moves to the mid-plane of the film, and its resistance acquires a reactive part.

## Size during polishing

Represent the copper layer being polished by a model metal film with an assumed resistivity of 2 × 10⁻⁸ Ω m, independent of thickness. Assume a loop radius of 4 mm, a frequency of 1 MHz and a constant gap of 2 mm to the polished face. All numbers below belong to this model.

The skin depth is 0.0712 mm. At the starting thickness of 2000 nm, $d/h$ = 0.00100 and $d^2/\delta^2$ = 7.90 × 10⁻⁴, so both premises of the expansion are met. Equations (2) and (4) give:

| $d$ (nm) | $R_s$ (Ω) | $k_0a$ | Re $\Delta Z_0$ (Ω) | Im $\Delta Z_0$ (Ω) | $\lvert\Delta Z_1/\Delta Z_0\rvert$ |
|---|---|---|---|---|---|
| 2000 | 0.0100 | 1.58 | 0.00552 | −0.00717 | 5.58 × 10⁻⁴ |
| 1000 | 0.0200 | 0.790 | 0.00506 | −0.00380 | 2.85 × 10⁻⁴ |
| 500 | 0.0400 | 0.395 | 0.00352 | −0.00154 | 1.41 × 10⁻⁴ |
| 100 | 0.200 | 0.0790 | 8.86 × 10⁻⁴ | −9.97 × 10⁻⁵ | 2.72 × 10⁻⁵ |

For this geometry the relative correction is roughly $d/a$, and it falls from row to row as the film thins. For the thickest film, numerical integration of (1) with the unexpanded coefficient (3) leaves a remainder $|\Delta Z-\Delta Z_0-\Delta Z_1|$ of 4.8 × 10⁻⁴ times $|\Delta Z_1|$.

## Error in the thickness reading

Let the sensor fit the complex $\Delta Z$ to (2) with two real unknowns, a gap $h+s$ and a sheet resistance $R_s(1+\varepsilon)$. To first order, $sQ+\varepsilon P=\Delta Z_1$. Insert (5), divide by $Q$ and write $P/Q=u+iv$ with real $u$ and $v$:

$$s+\varepsilon(u+iv)=\frac d2-i\eta\,(u+iv).$$

For $v\ne0$ the imaginary and real parts give

$$\varepsilon=-\eta\,\frac uv,\qquad s=\frac d2+\eta\,\frac{u^2+v^2}{v}. \tag{6}$$

The fitted gap absorbs the mid-plane shift, while the reactive term biases the fitted sheet resistance. With $\rho$ known, the thickness reading is $d_{\rm fit}=\rho/[R_s(1+\varepsilon)]\approx d(1-\varepsilon)$.

| $d$ (nm) | $s$ (nm) | $\varepsilon$ | $d_{\rm fit}-d$ (nm) |
|---|---|---|---|
| 2000 | 712 | 2.15 × 10⁻⁴ | −0.43 |
| 1000 | 373 | 8.66 × 10⁻⁵ | −0.087 |
| 500 | 195 | 3.44 × 10⁻⁵ | −0.017 |
| 100 | 41.7 | 4.57 × 10⁻⁶ | −4.6 × 10⁻⁴ |

In each row the thin-sheet fit reads too thin, by less than 1 nm.

**Low-frequency limit.** Define $M_n=\int_0^\infty w\,k^{-n}\,dk$, which converges for $n=0,1,2$ because $w\propto k^2$ at small $k$. Expanding the kernels of $P$ and $Q$ for small $\beta$ gives

$$\frac PQ\approx\frac{M_1}{2M_0}\,(1-ik_0L),\qquad L=\frac{2M_2}{M_1}-\frac{M_1}{M_0}.$$

The Cauchy–Schwarz inequality $M_1^2\le M_0M_2$ makes $L$ positive. Then $u/v\to-1/(k_0L)$, the factor $k_0$ cancels in (6), and

$$\varepsilon\to\frac{d}{3L}\qquad(\omega\to0).$$

Lowering the frequency therefore leaves a bias fixed by the thickness, the loop radius and the gap. For the model loop $L$ = 9.19 mm, and the limiting $\varepsilon$ of the 2000 nm film is 7.26 × 10⁻⁵.